# The Coulomb S-matrix ratio from so(3,1)

For a short-range potential the scattering amplitude is a sum over partial waves, $f=\frac{1}{2ik}\sum_l(2l+1)(S_l-1)P_l(\cos\chi)$, in which $S_l\to1$ quickly once $l$ exceeds about $kR$, with $R$ the range of the potential, so that a finite number of radial equations, of order $kR$ and few at low energy, gives the amplitude to any desired accuracy. For the Coulomb potential this procedure fails twice. The radial phase grows like $\ln r$, so the ordinary phase shift and the ordinary Møller operators do not exist. Once the logarithm is removed, the remaining $S_l$ still do not tend to 1, and no truncation of the sum approximates $f$. Rotational invariance is of no help, since it allows an independent phase for every $l$. What is missing is a relation between different $l$, and the Runge–Lenz vector supplies it:

$$\frac{S_l}{S_{l-1}}=\frac{l+i\eta}{l-i\eta},\qquad l\ge1 .$$

Hartree atomic units are used, with mass 1, $H=p^2/2+\kappa/r$, $E=k^2/2>0$ and $\eta=\kappa/k$. Repulsion has $\eta>0$; an electron on a fixed nucleus of charge $Z$ has $\eta=-Z/k$. The particle is spinless and nonrelativistic. With $\rho=kr$ and $\theta=\rho-\eta\ln2\rho$, the regular radial function $u_l$ defines $S_l=e^{2i\sigma_l}$ by

$$u_l\;\propto\;e^{-i(\theta-l\pi/2)}-S_l\,e^{+i(\theta-l\pi/2)},\qquad \rho\to\infty .$$

## The algebra at positive energy

Let $\mathbf V$ be a vector operator, $[L_i,V_j]=i\epsilon_{ijk}V_k$. Then
$$[L^2,V_i]=L_j[L_j,V_i]+[L_j,V_i]L_j=i\epsilon_{jik}(L_jV_k+V_kL_j)=i(\mathbf V\times\mathbf L-\mathbf L\times\mathbf V)_i,$$
$$(\mathbf V\times\mathbf L+\mathbf L\times\mathbf V)_i=\epsilon_{ijk}[L_j,V_k]=2iV_i .$$
The Runge–Lenz vector is $\mathbf A=\mathbf A_0+\kappa\hat{\mathbf r}$ with $\mathbf A_0=\tfrac12(\mathbf p\times\mathbf L-\mathbf L\times\mathbf p)$. The first identity gives $\mathbf A_0=-\tfrac i2[L^2,\mathbf p]$. The second gives $\mathbf A_0=\mathbf p\times\mathbf L-i\mathbf p$. Since $(\mathbf p\times\mathbf L)_i=p_jx_ip_j-p_jx_jp_i$ and $p_jx_i=x_ip_j-i\delta_{ij}$, the first term is $x_ip^2-ip_i$ and the second is $(\mathbf x\cdot\mathbf p-3i)p_i$, so
$$A_{0i}=x_ip^2-(\mathbf x\cdot\mathbf p)\,p_i+ip_i .$$

Conservation is best checked for a general central potential $V(r)$. Both $L^2$ and $\mathbf p$ commute with $p^2$, so $[p^2,\mathbf A_0]=0$. Since $V$ commutes with $L^2$ and $[V,\mathbf p]=iV'\hat{\mathbf r}$, one has $[V,\mathbf A_0]=-\tfrac i2[L^2,iV'\hat{\mathbf r}]=\tfrac12V'[L^2,\hat{\mathbf r}]$. Since $p^2=-\partial_r^2-\frac2r\partial_r+L^2/r^2$ and $\partial_r$ commutes with $\hat{\mathbf r}$, one has $[p^2/2,\kappa\hat{\mathbf r}]=\frac{\kappa}{2r^2}[L^2,\hat{\mathbf r}]$. The sum is $\tfrac12(V'+\kappa/r^2)[L^2,\hat{\mathbf r}]$, which vanishes exactly when $V=\kappa/r$ plus a constant. For any other potential, a screened one included, this $\mathbf A$ is not conserved.

The commutator of two components of $\mathbf A_0$ is simplest in momentum space, where $\mathbf x=i\nabla_p$. Write $\mathbf p=|p|\,\mathbf n$. Moving the derivatives to the right, $x_ip^2=i(p^2\partial_i+2p_i)$ and $(\mathbf x\cdot\mathbf p)p_i=i(p_i\,\mathbf p\cdot\nabla+4p_i)$, hence
$$\mathbf A_0=|p|\,\mathbf K_0,\qquad \mathbf K_0=i(\mathbf T-\mathbf n),\qquad T_i=|p|(\partial_i-n_in_m\partial_m).$$
The operator $\mathbf T$ is the gradient along the sphere of directions: it annihilates $|p|$, obeys $\mathbf n\cdot\mathbf T=0$, and gives $[T_i,n_j]=\delta_{ij}-n_in_j$. The commutator $[T_i,T_j]$ is again a first-order derivative along the sphere, so it is fixed by its action on $n_m$:
$$T_i(\delta_{jm}-n_jn_m)-(i\leftrightarrow j)=-n_j(\delta_{im}-n_in_m)+n_i(\delta_{jm}-n_jn_m)=n_i\delta_{jm}-n_j\delta_{im},$$
where the terms $(\delta_{ij}-n_in_j)n_m$, symmetric in $ij$, have cancelled. In momentum space $\epsilon_{ijk}L_k=-i(p_i\partial_j-p_j\partial_i)$, which sends $n_m$ to $-i(n_i\delta_{jm}-n_j\delta_{im})$. Therefore $[T_i,T_j]=i\epsilon_{ijk}L_k$. For any constant $\beta$ the cross terms $[T_i,n_j]+[n_i,T_j]$ vanish by the same symmetry, so
$$[K_{0i}+\beta n_i,\;K_{0j}+\beta n_j]=-[T_i,T_j]=-i\epsilon_{ijk}L_k .$$
With $\beta=0$ this gives $[A_{0i},A_{0j}]=-ip^2\epsilon_{ijk}L_k$.

The cross terms with the potential, $\kappa([A_{0i},\hat r_j]-[A_{0j},\hat r_i])$, are evaluated in position space, and only parts antisymmetric in $ij$ survive. The commutator $[p_i,\hat r_j]=-i(\delta_{ij}-\hat r_i\hat r_j)/r$ is symmetric, and $\mathbf x\cdot\mathbf p=-ir\partial_r$ commutes with $\hat r_j$, so the last two terms of $A_{0i}$ drop out. In the first term, $[p^2,\hat r_j]=-(\nabla^2\hat r_j)-2i\nabla\hat r_j\cdot\mathbf p=2\hat r_j/r^2-2i(p_j-\hat r_j\,\hat{\mathbf r}\cdot\mathbf p)/r$. After multiplication by $x_i$ the pieces proportional to $x_i\hat r_j$ are symmetric, which leaves $-2i(x_ip_j-x_jp_i)/r=-2i\epsilon_{ijk}L_k/r$. Adding the free part,
$$[A_i,A_j]=-i\left(p^2+\frac{2\kappa}{r}\right)\epsilon_{ijk}L_k=-2iH\,\epsilon_{ijk}L_k .$$
At energy $k^2/2$ the vector $\mathbf K=\mathbf A/k$ obeys $[K_i,K_j]=-i\epsilon_{ijk}L_k$ and $[L_i,K_j]=i\epsilon_{ijk}K_k$. These are the relations of rotations and boosts, so(3,1). For $E<0$ the scaling by $\sqrt{-2E}$ reverses the sign and gives so(4).

The first Casimir operator vanishes: $\mathbf L\cdot\hat{\mathbf r}=0$, and $\mathbf L\cdot[L^2,\mathbf p]=[L^2,\mathbf L\cdot\mathbf p]=0$. For the second, insert $\partial_i=n_i\partial_p+T_i/|p|$ into the momentum-space Laplacian. With $\mathbf n\cdot\mathbf T=0$ and the operator identity $\mathbf T\cdot\mathbf n=2$ one finds $\partial_p^2+\frac{2}{|p|}\partial_p+T^2/p^2$, so $T^2=-L^2$. Then
$$K_0^2=-T^2+\mathbf T\cdot\mathbf n+\mathbf n\cdot\mathbf T-1=L^2+1,\qquad \mathbf K_0\cdot\mathbf n+\mathbf n\cdot\mathbf K_0=i(2-1)+i(0-1)=0 .$$
Thus $A_0^2=p^2(L^2+1)$. In position space $\hat{\mathbf r}\cdot\mathbf p=-i\partial_r$, so
$$\hat{\mathbf r}\cdot\mathbf A_0=(-r\partial_r^2-2\partial_r+L^2/r)+r\partial_r^2+\partial_r=L^2/r-\partial_r .$$
Its adjoint for the measure $r^2dr$ is $\mathbf A_0\cdot\hat{\mathbf r}=L^2/r+\partial_r+2/r$, and the sum is $2(L^2+1)/r$. Hence $A^2=\kappa^2+2H(L^2+1)$, and on the energy shell
$$\mathbf L\cdot\mathbf K=0,\qquad L^2-K^2=-1-\eta^2 .$$
Both Casimir values are even in $\eta$. The commutators alone cannot tell attraction from repulsion, so the sign in the ratio must come from the way $\mathbf K$ acts on incoming and outgoing states.

## First derivation: S as an intertwining operator

The free comparison evolution is replaced by Dollard's,
$$U_D(t)=e^{-i\Phi},\qquad \Phi=\tfrac12p^2t+\operatorname{sgn}(t)\,\frac{\kappa}{|p|}\ln(2p^2|t|),$$
acting on smooth packets that vanish near $p=0$. Its generator is $\partial_t\Phi=p^2/2+\kappa/(|p||t|)$, the kinetic energy plus the potential at the distance $|p||t|$. Because $\mathbf x=i\nabla_p$, the position operator transforms exactly as
$$U_D^\dagger\,\mathbf x\,U_D=\mathbf x+\nabla_p\Phi=\mathbf x+\mathbf n\left[|p|t+\operatorname{sgn}(t)\,\kappa\,\frac{2-\ln(2p^2|t|)}{p^2}\right].$$

Two things follow. First, $r=|p||t|+O(\ln|t|)$ on the packet. The derivative of $e^{iHt}U_D$ is $ie^{iHt}\big(\kappa/r-\kappa/(|p||t|)\big)U_D$, of order $\ln|t|/t^2$, which is integrable. This estimate is the reason the limits $\Omega_\pm=\lim_{t\to\pm\infty}e^{iHt}U_D(t)$ exist; with free evolution the derivative is of order $1/|t|$ and the integral diverges. The existence of $\Omega_\pm$ as strong limits is an assumption of this derivation, supported here only by that estimate. Since $U_D(t+\tau)^\dagger U_D(t)\to e^{ip^2\tau/2}$, one has $e^{iH\tau}\Omega_\pm=\Omega_\pm e^{ip^2\tau/2}$, so energy is preserved.

Second, $U_D^\dagger\mathbf xU_D/|t|\to\pm\mathbf p$, and $\hat{\mathbf r}$ is the direction of $\mathbf x/|t|$, so
$$U_D^\dagger\,\hat{\mathbf r}\,U_D\to\pm\mathbf n,\qquad t\to\pm\infty .$$
The logarithm lies along $\mathbf n$ and does not tilt the direction. The rate can be read off for the element of $\hat r_z$ between an $l=1$ and an $l=0$ packet with the same radial profile, whose position-space radial functions are built from $ij_1(x)$ and $j_0(x)$ with $x=|p|r$. From $j_0=\sin x/x$ and $j_1=\sin x/x^2-\cos x/x$, the outgoing parts have the ratio $ij_1/j_0=1+i/x$ and the incoming parts $-1+i/x$. The $l=1$ function enters conjugated, so the element, in units of its angular factor, is $\pm1-i\langle1/x\rangle$ at leading order, with $x\approx p^2|t|$. For a test packet centred at $p=1$ bohr$^{-1}$ with $\kappa=-1$ the computed values at $t=\pm120$ are $\pm0.999966-0.008010i$. The distance from the limit $\pm1$ is 0.01582 at $|t|=60$ and 0.00801 at $|t|=120$, a fall close to $1/|t|$.

Now use conservation. $\mathbf A$ commutes with $e^{iHt}$, and $\mathbf A_0=-\tfrac i2[L^2,\mathbf p]$ commutes with $U_D$, a function of $|p|$. Therefore
$$\mathbf A\,\Omega_\pm=\lim e^{iHt}U_D\left(\mathbf A_0+\kappa\,U_D^\dagger\hat{\mathbf r}U_D\right)=\Omega_\pm\,|p|\,\mathbf K_\pm,\qquad \mathbf K_\pm=\mathbf K_0\pm\eta\,\mathbf n .$$
By the results above with $\beta=\pm\eta$, each of $\mathbf K_+$ and $\mathbf K_-$ closes with $\mathbf L$ into so(3,1) on functions of the direction $\mathbf n$, with $K_\pm^2=L^2+1+\eta^2$ and $\mathbf L\cdot\mathbf K_\pm=0$. They are two different realizations with equal Casimir values. For $S=\Omega_+^\dagger\Omega_-$, hermiticity of $\mathbf A$ and $|p|\mathbf K_+$ gives
$$S\,|p|\mathbf K_-=\Omega_+^\dagger\mathbf A\,\Omega_-=(\mathbf A\Omega_+)^\dagger\Omega_-=|p|\mathbf K_+S .$$
$S$ commutes with $|p|$ and with $\mathbf L$, which commutes with $H$ and $U_D$. On the shell $|p|=k$ it is therefore diagonal in the basis $Y_{lm}(\mathbf n)$ with eigenvalues $S_l$, and $S\mathbf K_-=\mathbf K_+S$. Physically, the conserved vector is evaluated twice, once when the particle lies opposite to its momentum and once when it lies along it, and the two values must agree.

The Legendre recurrence $\mu P_{l-1}=[lP_l+(l-1)P_{l-2}]/(2l-1)$, with the normalization $Y_{l0}\propto\sqrt{2l+1}\,P_l$, gives
$$c_l=\langle l0|n_z|l-1,0\rangle=\frac{l}{2l-1}\sqrt{\frac{2l-1}{2l+1}}=\frac{l}{\sqrt{4l^2-1}} .$$
Because $|p|$ commutes with $L^2$, $\mathbf K_0=-\tfrac i2[L^2,\mathbf n]$, and $l(l+1)-(l-1)l=2l$. Hence
$$\langle l0|K_{\pm z}|l-1,0\rangle=(-il\pm\eta)c_l=-i(l\pm i\eta)c_l,\qquad \langle l-1,0|K_{\pm z}|l0\rangle=i(l\mp i\eta)c_l .$$
The element $\langle l0|\cdots|l-1,0\rangle$ of $SK_{-z}=K_{+z}S$ reads $S_l\,(-i)(l-i\eta)c_l=(-i)(l+i\eta)c_l\,S_{l-1}$, so
$$S_l\,(l-i\eta)=(l+i\eta)\,S_{l-1}.$$
The transposed element reads $S_{l-1}\,i(l+i\eta)c_l=i(l-i\eta)c_l\,S_l$, which is the same equation. For real $\eta$ and $l\ge1$ the factors never vanish, so every $l$ is linked to $l=0$:
$$S_l=S_0\prod_{j=1}^{l}\frac{j+i\eta}{j-i\eta},\qquad \sigma_l-\sigma_{l-1}=\arctan\frac{\eta}{l}\pmod\pi .$$
The equation is linear and homogeneous in $S$. It leaves $S_0(k)$ free and is even solved by $S=0$. That $|S_0|=1$ is the unitarity of $S$, which requires $\Omega_+$ and $\Omega_-$ to have the same range (asymptotic completeness), a second assumption.

## Second derivation: the radial ladder operator

Here no limit in time is taken. Let $\mu=\cos\vartheta$ be the position-space polar cosine and apply $A_z$ to $(u/r)P_{l-1}(\mu)$. In position space $\partial_z=\mu\,\partial_r+T_z/r$, where $\mathbf T$ is now the gradient on the sphere of $\hat{\mathbf r}$. Equating the two forms of $\mathbf K_0$, $i(\mathbf T-\mathbf n)=-\tfrac i2[L^2,\mathbf n]$, gives an identity valid on any unit sphere, $T_z=\mu-\tfrac12[L^2,\mu]$. Between $P_{l-1}$ and $P_l$ the operator $T_z$ therefore acts as $(1-l)\mu$, and the $P_l$ part of $\mu P_{l-1}$ is $l/(2l-1)$. The $P_l$ coefficient of $\partial_z[(u/r)P_{l-1}]$ is
$$\frac{l}{2l-1}\left[\frac{u'}{r}-\frac{u}{r^2}-(l-1)\frac{u}{r^2}\right]=\frac{l}{2l-1}\,\frac1r\left(u'-\frac{l}{r}u\right).$$
Since $A_{0z}=-\tfrac i2[L^2,-i\partial_z]=-\tfrac12[L^2,\partial_z]$, this coefficient is multiplied by $-l$. Adding $\kappa\mu$ and dividing by $k$, the $P_l$ part of $K_z[(u/r)P_{l-1}]$ is $\frac{l}{2l-1}\,(B_lu)/r$ with
$$B_l=\frac{l^2}{\rho}+\eta-l\frac{d}{d\rho}=l\,(W-d),\qquad W=\frac l\rho+\frac\eta l,\quad d=\frac{d}{d\rho}.$$

The radial equation is $h_lu=u$ with $h_l=-d^2+l(l+1)/\rho^2+2\eta/\rho$. That $B_l$ maps its solutions from $l-1$ to $l$ can be verified directly. With $W^2=l^2/\rho^2+2\eta/\rho+\eta^2/l^2$ and $W'=-l/\rho^2$,
$$(W-d)(W+d)=-d^2+W^2-W'=h_l+\frac{\eta^2}{l^2},\qquad (W+d)(W-d)=-d^2+W^2+W'=h_{l-1}+\frac{\eta^2}{l^2}.$$
Grouping $(W-d)(W+d)(W-d)$ in the two possible ways gives $h_l(W-d)=(W-d)h_{l-1}$. Also $l(W+d)B_lu=(l^2+\eta^2)u$ on a solution, so $B_l$ annihilates none. The factor $l^2+\eta^2=|l\pm i\eta|^2$ is the squared modulus of the matrix element of $K_{\pm z}/c_l$.

At the origin, the regular solution is $u_l=\rho^{l+1}\sum_nb_n\rho^n$ with $b_0=1$; insertion in the radial equation gives $n(n+2l+1)b_n=2\eta b_{n-1}-b_{n-2}$. For $u_{l-1}$ this means $b_1=\eta/l$ and $b_2=(2\eta b_1-1)/(2(2l+1))$. Acting on $\rho^{l+n}$, $B_l$ gives $-ln\,\rho^{l+n-1}+\eta\rho^{l+n}$. The power $\rho^{l-1}$ has coefficient zero, the power $\rho^l$ has $\eta-lb_1=0$, and the power $\rho^{l+1}$ has
$$\eta b_1-2lb_2=\frac{\eta^2}{l}-\frac{2\eta^2-l}{2l+1}=\frac{l^2+\eta^2}{l(2l+1)}\equiv N_l .$$
A solution of the $l$ equation that behaves as $\rho^{l+1}$ is the regular one, so $B_lu_{l-1}=N_lu_l$.

At infinity, put $u=e^{i\theta}g$ with $\theta'=1-\eta/\rho$ and $\theta''=\eta/\rho^2$. Since $1-2\eta/\rho-\theta'^2=-\eta^2/\rho^2$, the equation becomes
$$g''+2i\left(1-\frac\eta\rho\right)g'+\frac{i\eta-\eta^2-l(l+1)}{\rho^2}\,g=0 .$$
The term in $g$ falls as $\rho^{-2}$ and is integrable, which is what the logarithm in $\theta$ achieves. Written as $(e^{2i\theta}g')'=-e^{2i\theta}\rho^{-2}[\,\cdot\,]g$ and integrated twice from infinity, it is solved by iteration with $g=1+O(1/\rho)$ and $g'=O(1/\rho^2)$. This defines $w_l^+=e^{i\theta}g$ and its complex conjugate $w_l^-$, two independent solutions. The phase $\theta$ does not depend on $l$. Since $dw^\pm/d\rho=\pm ie^{\pm i\theta}+O(1/\rho)$, the function $B_lw^\pm_{l-1}$ is a solution of the $l$ equation that approaches $(\eta\mp il)e^{\pm i\theta}$, and so
$$B_lw^\pm_{l-1}=(\eta\mp il)\,w_l^\pm .$$
Write $u_l=a_l^+w_l^++a_l^-w_l^-$. Because $u_l$ is real, $a_l^-=\overline{a_l^+}$. Then $N_la_l^\pm=(\eta\mp il)\,a_{l-1}^\pm$. The definition of $S_l$ gives $a_l^+/a_l^-=-S_le^{-il\pi}=-(-1)^lS_l$, so $|S_l|=1$, and
$$\frac{S_l}{S_{l-1}}=-\frac{a_l^+/a_l^-}{a_{l-1}^+/a_{l-1}^-}=-\frac{\eta-il}{\eta+il}=\frac{il-\eta}{il+\eta}=\frac{l+i\eta}{l-i\eta},$$
where the last step multiplies numerator and denominator by $-i$.

## What each derivation assumes

The two $S_l$ must first be shown to be the same object. An exact packet is $\int dk\,\phi(k)e^{-ik^2t/2}u_l$ with $u_l$ normalized as in the definition. A Dollard packet is built from $e^{-i\Phi}\rho j_l(\rho)$, with $\rho j_l\propto e^{-i(\rho-l\pi/2)}-e^{i(\rho-l\pi/2)}$. For $t\to+\infty$ only the outgoing terms have a point of stationary phase, at $r\approx kt$. There the exact phase contains $-\eta\ln2kr$ and the Dollard phase $-\eta\ln2k^2t$, which differ by $\eta\ln(r/kt)\to0$. For $t\to-\infty$ the incoming terms carry $+\eta\ln2kr$ and $+\eta\ln2k^2|t|$, which agree likewise. The exact packet thus approaches the Dollard packet with profile $\phi$ in the past and $S_l\phi$ in the future. The factor $2p^2$ in the logarithm of $\Phi$ was chosen for this match. Another choice multiplies all $S_l$ by one $k$-dependent phase, so $S_0$ depends on convention and the ratio does not.

The matrix elements correspond as well. The outgoing factor $\eta-il$ is $\langle l0|K_{+z}|l-1,0\rangle/c_l$. The incoming factor $\eta+il$ is minus the element of $K_{-z}$, because an incoming particle has $\hat{\mathbf r}=-\mathbf n$ and $Y_{l0}(-\mathbf n)=(-1)^lY_{l0}(\mathbf n)$.

The first derivation needs no differential equation and shows why the ratio exists. It assumes that $\Omega_\pm$ exist, that they are complete, that limits may be exchanged with the unbounded $\mathbf A$ on smooth packets, and that $\mathbf A$ commutes with the unitary group $e^{iHt}$ and not only with the differential expression $H$. The last assumption hides the boundary condition at $r=0$. The second derivation uses only the radial equation. It obtains $|S_l|=1$ from reality and makes the boundary condition explicit in $B_lu_{l-1}=N_lu_l$, but it needs the stationary-phase argument above before $S_l$ describes a collision in time.

The two also locate failure differently. If a short-range potential is added, the first fails at $[H,\mathbf A]=0$. In the second, $B_l$ still maps $w^\pm_{l-1}$ to $w^\pm_l$ outside the range of the addition, but the physical solutions are fixed inside it and need not be mapped onto each other; each $S_l$ acquires its own extra phase. Neither derivation gives $S_0$. The radial solution has $S_0=\Gamma(1+i\eta)/\Gamma(1-i\eta)$, a value not derived here but tested numerically for four values of $\eta$ of both signs; with $\Gamma(z+1)=z\Gamma(z)$ the product then gives $S_l=\Gamma(l+1+i\eta)/\Gamma(l+1-i\eta)$.

Three limits follow from the ratio. For $\eta\to0$ it tends to 1. For $|\eta|\gg l$ it tends to $-1$. For $l\gg|\eta|$ the steps are $\eta/l$ at leading order, so $\sigma_l\approx\eta\ln l$ plus a constant and $S_l$ has no limit, which is the divergence met at the start. Continuation to $k=i\gamma$ with $\kappa=-Z$ gives $i\eta=-Z/\gamma$. At $Z/\gamma=n$ the Casimir value $-1-\eta^2$ becomes $n^2-1$ and the raising factor $l+i\eta=l-n$ vanishes at $l=n$, so the ladder stops at $l=n-1$ as it does for the bound level $n$.

## The cross-section from the ratios alone

For $\operatorname{Re}a>0$ let $J_l(a)=\int_{-1}^1(1-x)^{a-1}P_l(x)\,dx$. Insert Rodrigues' formula $P_l=\frac{1}{2^ll!}\frac{d^l}{dx^l}(x^2-1)^l$ and integrate by parts $l$ times; the boundary terms at $x=1$ go as $(1-x)^a$ and vanish. With $\frac{d^l}{dx^l}(1-x)^{a-1}=(1-a)\cdots(l-a)(1-x)^{a-1-l}$ and $(-1)^l(x^2-1)^l=(1-x)^l(1+x)^l$,
$$J_l=\frac{(1-a)\cdots(l-a)}{2^ll!}\int_{-1}^1(1-x)^{a-1}(1+x)^ldx=2^a\,\frac{(1-a)\cdots(l-a)}{a(a+1)\cdots(a+l)},$$
where $l$ further integrations by parts give the integral as $2^{a+l}l!/[a(a+1)\cdots(a+l)]$. Thus $J_0=2^a/a$ and $J_l/J_{l-1}=(l-a)/(l+a)$, which at $a=-i\eta$ is the ratio of the $S_l$. The Legendre expansion $(1-x)^{a-1}=\sum_l\frac{2l+1}{2}J_lP_l$ gives $\sum_l(2l+1)(J_l/J_0)P_l=2a\,2^{-a}(1-x)^{a-1}$. The series is a distribution at $a=-i\eta$. Multiplied by $(1-x)^3$ it becomes the expansion of $(1-x)^{2-i\eta}$, whose coefficients $(2l+1)J_l(3-i\eta)$ fall as $l^{-5}$, because $(l-a)/(l+a)\approx1-2a/l$ makes $|J_l|\propto l^{-2\operatorname{Re}a}$. The term $\sum(2l+1)P_l=2\delta(1-x)$ contributes only forward. For $\chi\ne0$, with $f$ defined by the partial-wave series and $1-\cos\chi=2\sin^2(\chi/2)$,
$$f=\frac{S_0}{2ik}\,(-2i\eta)\,2^{i\eta}(1-\cos\chi)^{-1-i\eta}=-\frac{\eta\,S_0}{2k\sin^2(\chi/2)}\,e^{-i\eta\ln\sin^2(\chi/2)} .$$
Since $|S_0|=1$, $|f|^2=\eta^2/(4k^2\sin^4(\chi/2))$, the Rutherford cross-section, independent of the phase that the algebra leaves open.

## Electron on a fixed proton

Take $\kappa=-1$ and $k=0.5$ bohr$^{-1}$, so $\eta=-2$, $E=0.125$ hartree $=3.40$ eV and $L^2-K^2=-1-4=-5$. For $l=1$, $c_1=0.577350$, and the elements of $K_{+z}$ and $K_{-z}$ are $(-2-i)c_1=-1.154701-0.577350i$ and $(2-i)c_1=1.154701-0.577350i$. Their quotient is
$$\frac{S_1}{S_0}=\frac{-2-i}{2-i}=-\frac{(2+i)^2}{5}=-0.6-0.8i .$$
Likewise $S_2/S_1=(2-2i)/(2+2i)=-i$, $S_3/S_2=(3-2i)^2/13=0.384615-0.923077i$ and $S_4/S_3=(4-2i)^2/20=0.6-0.8i$.

The radial equation, solved separately for each $l$ by matching the power series to the asymptotic series, gives $S_0=0.966572-0.256397i$, $S_1=-0.785060-0.619419i$, $S_2=-0.619419+0.785060i$, $S_3=0.486433+0.873718i$ and $S_4=0.990834+0.135084i$. Multiplying $S_1$ by $-i$ reproduces $S_2$ digit by digit. That $S_4$ lies close to 1 is not the onset of convergence. Starting from $\sigma_0=-0.129646$ rad, the steps are $-1.107149$, $-0.785398$, $-0.588003$ and $-0.463648$ rad, and the five numbers add to $\sigma_4=-3.07384$ rad, which is near $-\pi$; the next step, $\arctan(-2/5)$, carries $S_5$ away again.

At $\chi=90^\circ$, $\sin^2(\chi/2)=\tfrac12$, so $f/S_0=\frac{2}{2\cdot0.5\cdot0.5}\,e^{2i\ln(1/2)}=4e^{-2i\ln2}=0.733828-3.932111i$ bohr, and $|f|^2=16$ bohr$^2$/sr $=4.48$ Å$^2$/sr. At $60^\circ$, $\sin^2(\chi/2)=\tfrac14$ gives $4/(4\cdot0.25\cdot\tfrac1{16})=64$ bohr$^2$/sr, and at $150^\circ$ the value is 4.595 bohr$^2$/sr. The smoothed partial-wave sum built from the ratios alone gives the same complex $f/S_0$ at all three angles. The numerical check that follows lists these values; it also tests the commutators, Casimir relations and ladder formulas in exact arithmetic on trial functions.

## Computed results

```
kappa = -1.0 hartree bohr, k = 0.50 1/bohr, eta = -2.00
E = 0.1250 hartree = 3.4014 eV
Casimir L^2 - K^2 = -5.00 (dimensionless)
l=1: c_l = 0.577350, <l|K+|l-1> = -1.154701-0.577350i, <l|K-|l-1> = +1.154701-0.577350i
l=2: c_l = 0.516398, <l|K+|l-1> = -1.032796-1.032796i, <l|K-|l-1> = +1.032796-1.032796i
l=3: c_l = 0.507093, <l|K+|l-1> = -1.014185-1.521278i, <l|K-|l-1> = +1.014185-1.521278i
l=4: c_l = 0.503953, <l|K+|l-1> = -1.007905-2.015811i, <l|K-|l-1> = +1.007905-2.015811i
S_0 (radial equation) = +0.966572-0.256397i
S_1 (radial equation) = -0.785060-0.619419i
S_2 (radial equation) = -0.619419+0.785060i
S_3 (radial equation) = +0.486433+0.873718i
S_4 (radial equation) = +0.990834+0.135084i
S_1/S_0: radial -0.600000-0.800000i, algebra -0.600000-0.800000i
S_2/S_1: radial -0.000000-1.000000i, algebra +0.000000-1.000000i
S_3/S_2: radial +0.384615-0.923077i, algebra +0.384615-0.923077i
S_4/S_3: radial +0.600000-0.800000i, algebra +0.600000-0.800000i
sigma_1-sigma_0: radial -1.107149 rad, arctan(eta/l) -1.107149 rad
sigma_2-sigma_1: radial -0.785398 rad, arctan(eta/l) -0.785398 rad
sigma_3-sigma_2: radial -0.588003 rad, arctan(eta/l) -0.588003 rad
sigma_4-sigma_3: radial -0.463648 rad, arctan(eta/l) -0.463648 rad
sigma_0: radial (mod pi) -0.129646 rad, Im lnGamma(1+i eta) -0.129646 rad
test packet: centre p = 1.0 1/bohr, width 0.15 1/bohr, kappa = -1
t = -120 a.u.: rhat_z element/c_1 = -0.999966-0.008010i, error 0.00801
t = -60 a.u.: rhat_z element/c_1 = -0.999869-0.015816i, error 0.01582
t = +60 a.u.: rhat_z element/c_1 = +0.999869-0.015816i, error 0.01582
t = +120 a.u.: rhat_z element/c_1 = +0.999966-0.008010i, error 0.00801
chi = 60 deg: f/S_0 summed -7.461497-2.885493i bohr, closed -7.461497-2.885493i bohr
chi = 60 deg: |f|^2 = 64.000000, Rutherford 64.000000 bohr^2/sr
chi = 90 deg: f/S_0 summed +0.733828-3.932111i bohr, closed +0.733828-3.932111i bohr
chi = 90 deg: |f|^2 = 16.000000, Rutherford 16.000000 bohr^2/sr
chi = 150 deg: f/S_0 summed +2.123016-0.296307i bohr, closed +2.123016-0.296307i bohr
chi = 150 deg: |f|^2 = 4.594993, Rutherford 4.594993 bohr^2/sr
dsigma/dOmega(90 deg) = 4.4805 angstrom^2/sr
```
